# Switching charge of a memristor with the quadratic Joglekar window: a numerical check

```python
"""Memristor state with the quadratic Joglekar window.

Result under test: dx/dt = i(t) f(x) / Q, f(x) = 1 - (2x-1)^2, gives
    x(q) = 1 / (1 + (1-x0)/x0 * exp(-4 q/Q)),
so x = 0.01 -> 0.99 needs q/Q = ln(99)/2, about 2.30.
x: doped fraction of the film; q: net charge passed since x = x0;
Q = thickness^2 / (mobility * R_on): charge for x = 0 -> 1 without window.
All internal quantities are in SI units unless a name says otherwise.
The material parameters are rough values for a titanium dioxide film.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm

# Inputs
thickness = 20e-9
side = 100e-9
area = side**2
mobility = 1e-10 * 1e-4          # 1e-10 cm2/Vs in m2/Vs
r_on, r_off = 10e3, 50e3
current = 20e-6
temperature, hot_temperature = 300.0, 358.0
ion_charge_number = 2
hop = 0.3e-9
activation_ev = 0.6
heat_conductivity = 3.0
breakdown_field = 1e8            # 1 MV/cm in V/m
barrier_ev = 1.0                 # electron barrier, free electron mass
x_low, x_high = 0.01, 0.99

full_charge = thickness**2 / (mobility * r_on)


def window(x, p=1):
    return 1.0 - (2.0 * x - 1.0)**(2 * p)


def no_window(x):
    return 1.0


def resistance(x):
    return r_on * x + r_off * (1.0 - x)


def logistic_state(charge, x_start):
    return 1.0 / (1.0 + (1.0 - x_start) / x_start
                  * np.exp(-4.0 * charge / full_charge))


def charge_formula(x_start, x_end):
    """Switching charge in units of the full unwindowed charge."""
    return 0.25 * np.log(x_end * (1 - x_start) / (x_start * (1 - x_end)))


# Time integration with a current that changes sign
def wave(t):
    return current * (0.4 + 1.5 * np.sin(2 * np.pi * t / 0.3))


def wave_rhs(t, y):
    speed = mobility * r_on * wave(t) / thickness**2
    return [speed * window(y[0]), wave(t) / full_charge]


times = np.linspace(0.0, 0.6, 301)
assert wave(times).min() < 0 < wave(times).max()
run = solve_ivp(wave_rhs, (0.0, 0.6), [0.05, 0.0], t_eval=times,
                rtol=1e-10, atol=1e-12, max_step=0.005)
assert run.success
wave_error = np.max(np.abs(
    run.y[0] - logistic_state(run.y[1] * full_charge, 0.05)))
assert wave_error < 1e-7


# Constant-current switching, stopped when the target state is reached
def switch(window_function, x_start, x_end):
    def rhs(t, y):
        speed = mobility * r_on * current / thickness**2
        return [speed * window_function(y[0]), current * resistance(y[0])]

    def reached(t, y):
        return y[0] - x_end
    reached.terminal = True
    reached.direction = 1
    unit_time = full_charge / current
    result = solve_ivp(rhs, (0, 5 * unit_time), [x_start, 0.0],
                       events=reached, rtol=1e-10, atol=1e-12,
                       max_step=unit_time / 100)
    assert len(result.t_events[0]) == 1
    return result.t_events[0][0] / unit_time, result.y_events[0][0][1]


units_numeric, flux_numeric = switch(window, x_low, x_high)
units_needed = charge_formula(x_low, x_high)
assert abs(units_numeric - units_needed) < 1e-6
assert abs(units_numeric - 2.30) < 0.005
full_units, _ = switch(no_window, 0.0, 1.0)
partial_units, _ = switch(no_window, x_low, x_high)
assert abs(full_units - 1.0) < 1e-7
assert abs(partial_units - (x_high - x_low)) < 1e-7


# Flux linkage, also for limits that are not symmetric
def flux_formula(x_start, x_end):
    return full_charge / 4 * (
        r_on * np.log((1 - x_start) / (1 - x_end))
        + r_off * np.log(x_end / x_start))


flux = flux_formula(x_low, x_high)
assert abs(flux_numeric / flux - 1) < 1e-6
_, flux_other = switch(window, 0.03, 0.8)
assert abs(flux_other / flux_formula(0.03, 0.8) - 1) < 1e-6


# Cost of approaching the ends, by quadrature of the inverse window
def charge_quadrature(margin, p=1):
    value, _ = quad(lambda x: 1 / window(x, p), margin, 0.5,
                    epsabs=1e-11, epsrel=1e-10, limit=300)
    return 2 * value             # the window is symmetric about one half


for margin in (0.1, 0.01, 0.001, 0.0001):
    assert abs(charge_quadrature(margin)
               - charge_formula(margin, 1 - margin)) < 1e-7
decade_cost = charge_quadrature(1e-4) - charge_quadrature(1e-3)
assert abs(decade_cost - np.log(10) / 2) < 1e-3
units_p2 = charge_quadrature(x_low, 2)
units_p10 = charge_quadrature(x_low, 10)
assert units_needed > units_p2 > units_p10 > partial_units

# Pulse quantities
pulse_time = units_needed * full_charge / current
pulse_energy = current * flux
start_voltage = current * resistance(x_low)
end_voltage = current * resistance(x_high)

# Vacancy diffusion and field-enhanced hopping
thermal_voltage = const.k * temperature / const.e
diffusivity = mobility * thermal_voltage / ion_charge_number
spread = np.sqrt(2 * diffusivity * pulse_time)
spread_time = thickness**2 / (2 * diffusivity)
field_on = r_on * current / thickness
field_off = r_off * current / thickness


def hopping_bias(field):
    return ion_charge_number * hop * field / (2 * thermal_voltage)


def field_factor(field):
    u = hopping_bias(field)
    return np.sinh(u) / u


def hopping_moments(field, duration, half_width=250):
    """Mean and variance of position from the hopping master equation."""
    count = 2 * half_width + 1
    rate = diffusivity / hop**2
    forward = rate * np.exp(hopping_bias(field))
    backward = rate * np.exp(-hopping_bias(field))
    generator = (np.diag(np.full(count - 1, forward), -1)
                 + np.diag(np.full(count - 1, backward), 1)
                 - (forward + backward) * np.eye(count))
    probability = expm(generator * duration)[:, half_width]
    position = hop * np.arange(-half_width, half_width + 1)
    mean = probability @ position
    return mean, probability @ (position - mean)**2


_, variance = hopping_moments(0.0, pulse_time)
assert abs(np.sqrt(variance) / spread - 1) < 1e-5
drift_time = 0.05
for field in (field_on, field_off):
    drift, _ = hopping_moments(field, drift_time)
    expected = mobility * field * field_factor(field) * drift_time
    assert abs(drift / expected - 1) < 1e-5

# Joule heating: uniform source between two ideal heat sinks
power = current**2 * resistance(x_low)
peak_rise = power * thickness / (8 * heat_conductivity * area)
interior = 199
step = thickness / (interior + 1)
laplacian = (2 * np.eye(interior) - np.eye(interior, k=1)
             - np.eye(interior, k=-1)) / step**2
source = np.full(interior, power / (area * thickness * heat_conductivity))
assert abs(np.linalg.solve(laplacian, source).max() / peak_rise - 1) < 1e-7


def mobility_factor(new_temperature):
    return np.exp(activation_ev * const.e / const.k
                  * (1 / temperature - 1 / new_temperature))


heating_factor = mobility_factor(temperature + peak_rise)
hot_factor = mobility_factor(hot_temperature)


# Tunnelling through the undoped layer: WKB exponent of a tilted barrier
def tunnel_exponent(width, field):
    barrier = barrier_ev * const.e
    force = const.e * field
    rest = max(barrier - force * width, 0.0)
    return (4 * np.sqrt(2 * const.m_e) / (3 * const.hbar * force)
            * (barrier**1.5 - rest**1.5))


def tunnel_quadrature(width, field):
    end_nm = min(width, barrier_ev / field) * 1e9

    def decay_per_nm(z_nm):
        height = max(barrier_ev - field * z_nm * 1e-9, 0.0) * const.e
        return np.sqrt(2 * const.m_e * height) / const.hbar * 1e-9
    return 2 * quad(decay_per_nm, 0, end_nm, epsrel=1e-9, limit=200)[0]


gap_start = (1 - x_low) * thickness
gap_end = (1 - x_high) * thickness
for gap in (gap_start, gap_end):
    assert abs(tunnel_quadrature(gap, field_off)
               / tunnel_exponent(gap, field_off) - 1) < 1e-6
log_tunnel_start = -tunnel_exponent(gap_start, field_off) / np.log(10)
log_tunnel_end = -tunnel_exponent(gap_end, field_off) / np.log(10)

# Output
print(f"Film thickness: {thickness*1e9:.1f} nm")
print(f"Cell side: {side*1e9:.0f} nm")
print(f"Vacancy mobility: {mobility*1e4:.1e} cm2/Vs")
print(f"R_on, R_off: {r_on/1e3:.0f}, {r_off/1e3:.0f} kohm")
print(f"Current: {current*1e6:.0f} uA")
print(f"Temperature: {temperature:.0f} K")
print(f"Full unwindowed charge Q: {full_charge*1e6:.3f} uC")
print(f"ln 99: {np.log(99):.5f}")
print(f"Charge 0.01 to 0.99, formula: {units_needed:.5f} Q")
print(f"Charge 0.01 to 0.99, time integration: {units_numeric:.5f} Q")
print(f"Same move without window: {partial_units:.4f} Q")
print(f"Ratio for the same move: {units_needed/partial_units:.4f}")
print(f"Charge 0.1 to 0.9: {charge_formula(0.1, 0.9):.4f} Q")
print(f"Charge 0.001 to 0.999: {charge_formula(0.001, 0.999):.4f} Q")
print(f"Cost per further decade at both ends: {decade_cost:.4f} Q")
print(f"Charge 0.01 to 0.99, p=2: {units_p2:.4f} Q")
print(f"Charge 0.01 to 0.99, p=10: {units_p10:.4f} Q")
for units in (0.5, 1.0, 1.5, 2.0):
    state = logistic_state(units * full_charge, x_low)
    print(f"x after {units:.1f} Q from 0.01: {state:.4f}")
print(f"Largest x error, reversing current: {wave_error:.1e}")
print(f"Switching charge: {units_needed*full_charge*1e6:.3f} uC")
print(f"Pulse time: {pulse_time:.4f} s")
print(f"Voltage at start, end: {start_voltage:.3f}, {end_voltage:.3f} V")
print(f"Flux linkage: {flux:.4f} V s")
print(f"Pulse energy: {pulse_energy*1e6:.3f} uJ")
print(f"Vacancy charge number: {ion_charge_number}")
print(f"Thermal voltage kT/e: {thermal_voltage*1e3:.2f} mV")
print(f"Vacancy diffusivity: {diffusivity*1e4:.3e} cm2/s")
print(f"Diffusive spread in pulse: {spread*1e9:.2f} nm")
print(f"Spread / thickness: {spread/thickness:.3f}")
print(f"Unbiased time to spread over film: {spread_time:.3f} s")
print(f"Field, doped region: {field_on*1e-8:.3f} MV/cm")
print(f"Field, undoped region: {field_off*1e-8:.3f} MV/cm")
print(f"Rough breakdown field: {breakdown_field*1e-8:.1f} MV/cm")
print(f"Undoped field / breakdown: {field_off/breakdown_field:.2f}")
print(f"Ionic hop length: {hop*1e9:.2f} nm")
print(f"Hopping factor, doped: {field_factor(field_on):.4f}")
print(f"Hopping factor, undoped: {field_factor(field_off):.4f}")
print(f"Heat conductivity: {heat_conductivity:.1f} W/(m K)")
print(f"Joule power at start: {power*1e6:.2f} uW")
print(f"Peak temperature rise: {peak_rise:.2f} K")
print(f"Migration activation energy: {activation_ev:.2f} eV")
print(f"Arrhenius factor from heating: {heating_factor:.3f}")
print(f"Hot operation temperature: {hot_temperature:.0f} K")
print(f"Arrhenius factor when hot: {hot_factor:.1f}")
print(f"Q when hot, Arrhenius factor only: {full_charge/hot_factor*1e6:.4f} uC")
print(f"Electron barrier: {barrier_ev:.1f} eV")
print(f"Undoped layer at start: {gap_start*1e9:.2f} nm")
print(f"Undoped layer at end: {gap_end*1e9:.2f} nm")
print(f"log10 WKB factor at start: {log_tunnel_start:.1f}")
print(f"log10 WKB factor at end: {log_tunnel_end:.2f}")
print("all good")
```

Running it gives:

```
Film thickness: 20.0 nm
Cell side: 100 nm
Vacancy mobility: 1.0e-10 cm2/Vs
R_on, R_off: 10, 50 kohm
Current: 20 uA
Temperature: 300 K
Full unwindowed charge Q: 4.000 uC
ln 99: 4.59512
Charge 0.01 to 0.99, formula: 2.29756 Q
Charge 0.01 to 0.99, time integration: 2.29756 Q
Same move without window: 0.9800 Q
Ratio for the same move: 2.3444
Charge 0.1 to 0.9: 1.0986 Q
Charge 0.001 to 0.999: 3.4534 Q
Cost per further decade at both ends: 1.1517 Q
Charge 0.01 to 0.99, p=2: 1.5364 Q
Charge 0.01 to 0.99, p=10: 1.0320 Q
x after 0.5 Q from 0.01: 0.0695
x after 1.0 Q from 0.01: 0.3555
x after 1.5 Q from 0.01: 0.8030
x after 2.0 Q from 0.01: 0.9679
Largest x error, reversing current: 1.4e-09
Switching charge: 9.190 uC
Pulse time: 0.4595 s
Voltage at start, end: 0.992, 0.208 V
Flux linkage: 0.2757 V s
Pulse energy: 5.514 uJ
Vacancy charge number: 2
Thermal voltage kT/e: 25.85 mV
Vacancy diffusivity: 1.293e-12 cm2/s
Diffusive spread in pulse: 10.90 nm
Spread / thickness: 0.545
Unbiased time to spread over film: 1.547 s
Field, doped region: 0.100 MV/cm
Field, undoped region: 0.500 MV/cm
Rough breakdown field: 1.0 MV/cm
Undoped field / breakdown: 0.50
Ionic hop length: 0.30 nm
Hopping factor, doped: 1.0022
Hopping factor, undoped: 1.0571
Heat conductivity: 3.0 W/(m K)
Joule power at start: 19.84 uW
Peak temperature rise: 1.65 K
Migration activation energy: 0.60 eV
Arrhenius factor from heating: 1.136
Hot operation temperature: 358 K
Arrhenius factor when hot: 43.0
Q when hot, Arrhenius factor only: 0.0931 uC
Electron barrier: 1.0 eV
Undoped layer at start: 19.80 nm
Undoped layer at end: 0.20 nm
log10 WKB factor at start: -59.3
log10 WKB factor at end: -0.89
all good
```
